**Shallow cylindrical well: binding energy and its limits**

The program tests the law $E_b=(2\hbar^2/ma^2)\,e^{1/2-2\gamma}\exp(-2\hbar^2/mV_0a^2)$ for a core of radius $a$ and depth $V_0$ in an infinite shell of the same mass $m$, where $\gamma$ is Euler's constant. It asserts that a finite-volume diagonalization of the radial Hamiltonian agrees with the Bessel-function matching condition to 0.2% at four depths, and with the corrected shallow-well law at the three depths below $v^2=2mV_0a^2/\hbar^2=1$. Further assertions cover the sizes of the corrections, the monotonicity identities, the core probability, the critical outer-wall radius and the unequal-mass case. For angular number one, the diagonalization finds no bound state at $v^2=0.99$ and finds one at $v^2=7$. For the rough GaAs/AlGaAs example the output gives 0.976 meV from matching and 0.930 meV from the law, with a decay length of 24.1 nm. The remaining lines size neglected effects; the field, donor and Coulomb entries are scale estimates, not solutions of those problems.

## Check in Python

```python
# Result under test: a cylindrical well of depth V0 and radius a, with one mass m
# everywhere and an infinite shell, always binds a transverse state. For a shallow well
#   E_b = (2 hbar^2/(m a^2)) exp(1/2 - 2 gamma) exp(-2 hbar^2/(m V0 a^2)).
# Symbols: v2 = 2 m V0 a^2/hbar^2; eps = E_b in units of hbar^2/(2 m a^2);
# y = sqrt(eps) = a/decay length; x = sqrt(v2 - eps); gamma = Euler's constant.
# Lengths in the dimensionless routines are in units of a.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import j0, j1, k0, k1, jn_zeros

GAMMA = np.euler_gamma
J0_ZERO = jn_zeros(0, 1)[0]


def matched_binding(v2, core_mass=1.0, shell_mass=1.0):
    """Ground-state eps from wavefunction matching; masses relative to m."""
    def mismatch(log_eps):
        eps = np.exp(log_eps)
        x = np.sqrt(max(core_mass * (v2 - eps), 0.0))
        y = np.sqrt(shell_mass * eps)
        return (shell_mass * x * j1(x) * k0(y)
                - core_mass * y * k1(y) * j0(x))
    floor = v2 - J0_ZERO**2 / core_mass
    low = np.log(floor) if floor > 0 else -4 / (shell_mass * v2) - 10
    return np.exp(brentq(mismatch, low, np.log(v2), xtol=1e-14, rtol=1e-14))


def shallow_binding(v2):
    """Asymptotic eps for a shallow well."""
    return 4 * np.exp(0.5 - 2 * GAMMA - 4 / v2)


def graded_edges(wall):
    """Cell edges: uniform in the core, geometric in the shell."""
    n_shell = int(np.ceil(np.log(wall) / 0.01)) + 1
    return np.concatenate([np.linspace(0, 1, 101),
                           np.geomspace(1, wall, n_shell)[1:]])


def radial_levels(edges, v2, l=0, core_mass=1.0, shell_mass=1.0, lowest=True):
    """Levels of the radial Hamiltonian by finite volumes, hard outer wall."""
    mid = (edges[1:] + edges[:-1]) / 2
    half = np.diff(edges) / 2
    in_core = mid < 1
    mass = np.where(in_core, core_mass, shell_mass)
    volume = 2 * half * mid
    link = edges[1:-1] / (half[:-1] * mass[:-1] + half[1:] * mass[1:])
    diagonal = np.zeros(mid.size)
    diagonal[:-1] += link
    diagonal[1:] += link
    diagonal[-1] += edges[-1] / (half[-1] * mass[-1])
    diagonal = diagonal / volume + l**2 / (mass * mid**2) - v2 * in_core
    off = -link / np.sqrt(volume[:-1] * volume[1:])
    if lowest:
        return eigh_tridiagonal(diagonal, off, eigvals_only=True,
                                select='i', select_range=(0, 0))[0]
    return eigh_tridiagonal(diagonal, off, eigvals_only=True)


def core_probability(v2):
    """Probability of finding the electron in the core, by quadrature."""
    eps = matched_binding(v2)
    x, y = np.sqrt(v2 - eps), np.sqrt(eps)
    inside = quad(lambda r: r * (j0(x * r) / j0(x))**2, 0, 1)[0]
    outside = quad(lambda s: s * (k0(s) / k0(y))**2, y, y + 40,
                   limit=200)[0] / y**2
    return inside / (inside + outside)


# Example inputs: rough values, GaAs core in a dilute AlGaAs shell
mass_ratio = 0.067
shell_mass_ratio = 0.071
depth = 40.0          # meV
radius = 3.5          # nm
gap = 1500.0          # meV
permittivity = 13.0
monolayer = 0.28      # nm
outer_radius = 100.0  # nm
gate_field = 0.1      # MV/cm

meV = 1e-3 * const.e
kinetic = const.hbar**2 / (2 * mass_ratio * const.m_e) / meV * 1e18  # meV nm^2


def binding_meV(well_depth, core_radius, core_mass=1.0, shell_mass=1.0):
    v2 = well_depth * core_radius**2 / kinetic
    return kinetic / core_radius**2 * matched_binding(v2, core_mass, shell_mass)


v2_ex = depth * radius**2 / kinetic
unit = kinetic / radius**2
eps_ex = matched_binding(v2_ex)

# Monotonicity identities behind uniqueness, by central differences
step = 1e-5
for z in (0.2, 0.9, 1.8):
    left = lambda t: t * j1(t) / j0(t)
    right = lambda t: t * k1(t) / k0(t)
    slope_left = (left(z + step) - left(z - step)) / (2 * step)
    slope_right = (right(z + step) - right(z - step)) / (2 * step)
    assert abs(slope_left / (z * (1 + (j1(z) / j0(z))**2)) - 1) < 1e-7
    assert abs(slope_right / (z * ((k1(z) / k0(z))**2 - 1)) - 1) < 1e-7
    assert slope_left > 0 and slope_right > 0

# Diagonalization against matching and against the asymptotic law
print("Shallow-well law; energies in units of hbar^2/(2 m a^2)")
for v2 in (0.3, 0.5, v2_ex, 30.0):
    exact = matched_binding(v2)
    grid = -radial_levels(graded_edges(1 + 25 / np.sqrt(exact)), v2)
    assert grid > 0
    assert abs(grid / exact - 1) < 2e-3  # mesh error of second order
    if v2 < 1:
        law = shallow_binding(v2)
        correction = v2 / 48 + exact / v2
        assert abs(np.log(grid / law) - correction) < 0.015
        print(f"v2={v2:.4f}: diagonalized {grid:.4e}, matched {exact:.4e}, "
              f"law {law:.4e}")

# Algebraic and exponentially small corrections, separately
for v2 in (0.2, 0.3, 0.4):
    exact = matched_binding(v2)
    v = np.sqrt(v2)
    log_ratio = np.log(exact / shallow_binding(v2))
    assert abs(log_ratio / (v2 / 48) - 1) < 0.1
    threshold_form = 4 * np.exp(-2 * GAMMA - 2 * j0(v) / (v * j1(v)))
    small_part = np.log(exact / threshold_form)
    assert abs(small_part / (exact / v2) - 1) < 0.5 * v2
    print(f"v2={v2:.1f}: ln(matched/law) {log_ratio:.6f}, v2/48 {v2/48:.6f}")

# Angular number one: unbound in a shallow well, bound in a deep one
assert radial_levels(graded_edges(1000.0), 0.99, l=1) > 0
assert radial_levels(graded_edges(1000.0), 7.0, l=1) < 0

# Core probability: quadrature against the slope of binding with depth
dv = 1e-4
slope = (matched_binding(v2_ex + dv) - matched_binding(v2_ex - dv)) / (2 * dv)
p_core = core_probability(v2_ex)
assert abs(p_core / slope - 1) < 1e-5
p_shallow = core_probability(0.3)
assert abs(p_shallow / (4 * matched_binding(0.3) / 0.3**2) - 1) < 0.01

# Smallest hard-wall radius that still allows a level below the shell edge
v_ex = np.sqrt(v2_ex)
wall_critical = np.exp(j0(v_ex) / (v_ex * j1(v_ex)))
assert radial_levels(graded_edges(0.98 * wall_critical), v2_ex) > 0
assert radial_levels(graded_edges(1.02 * wall_critical), v2_ex) < 0
v_small = np.sqrt(0.2)
wall_in_decay = (np.exp(j0(v_small) / (v_small * j1(v_small)))
                 * np.sqrt(matched_binding(0.2)))
assert abs(wall_in_decay / (2 * np.exp(-GAMMA)) - 1) < 1e-5

# Unequal masses: matching against diagonalization
shell_factor = shell_mass_ratio / mass_ratio
for core_f, shell_f in ((1.0, shell_factor), (1.3, 0.9)):
    exact = matched_binding(v2_ex, core_f, shell_f)
    grid = -radial_levels(graded_edges(1 + 25 / np.sqrt(exact)), v2_ex,
                          core_mass=core_f, shell_mass=shell_f)
    assert abs(grid / exact - 1) < 2e-3

# Worked example
e_bind = unit * eps_ex
e_law = unit * shallow_binding(v2_ex)
decay = radius / np.sqrt(eps_ex)
print("Example inputs (rough, GaAs core in dilute AlGaAs shell)")
print(f"mass, core and shell: {mass_ratio:.3f} electron masses")
print(f"well depth V0: {depth:.1f} meV")
print(f"core radius a: {radius:.2f} nm")
print("Example results")
print(f"hbar^2/(2m): {kinetic:.2f} meV nm^2")
print(f"hbar^2/(2 m a^2): {unit:.3f} meV")
print(f"v2: {v2_ex:.4f}")
print(f"exponent 4/v2: {4/v2_ex:.4f}")
print(f"prefactor of exponential: {4*unit*np.exp(0.5-2*GAMMA):.3f} meV")
print(f"binding energy, shallow law: {e_law:.4f} meV")
print(f"binding energy, matched: {e_bind:.4f} meV")
print(f"ln(matched/law): {np.log(e_bind/e_law):.4f}")
print(f"v2/48: {v2_ex/48:.4f}; y^2/v2: {eps_ex/v2_ex:.4f}")
print(f"decay length: {decay:.2f} nm")
print(f"core probability, quadrature: {p_core:.4f}")
print(f"core probability, 4 E_b/(v2 V0): {4*e_bind/(v2_ex*depth):.4f}")

print("Neglected effects")
e_heavy = binding_meV(depth, radius, shell_mass=shell_factor)
core_factor = 1 + (depth - e_bind) / gap
e_nonpar = binding_meV(depth, radius, core_mass=core_factor)
print(f"shell mass {shell_mass_ratio:.3f} electron masses: E_b {e_heavy:.4f} meV")
print(f"gap for nonparabolicity: {gap:.0f} meV; core mass factor {core_factor:.4f}")
print(f"nonparabolic core: E_b {e_nonpar:.4f} meV")
for shift in (-monolayer, monolayer):
    print(f"radius {radius+shift:.2f} nm: E_b "
          f"{binding_meV(depth, radius+shift):.4f} meV")
for factor in (0.9, 1.1):
    print(f"depth {factor*depth:.1f} meV: E_b "
          f"{binding_meV(factor*depth, radius):.4f} meV")
print(f"critical outer-wall radius: {wall_critical*radius:.2f} nm")
for wall in (50.0, outer_radius):
    e_wall = -unit * radial_levels(graded_edges(wall / radius), v2_ex)
    print(f"outer wall at {wall:.0f} nm: E_b {e_wall:.4f} meV")
pull_field = e_bind * 1e-3 / decay * 10
print(f"field E_b/(e decay length): {pull_field:.2e} MV/cm")
print(f"gate field {gate_field:.2f} MV/cm: drop over decay length "
      f"{gate_field*0.1*decay*1e3:.1f} meV")

# Thermal occupation of the bound level among all levels of the finite shell
wall = outer_radius / radius
thermal_edges = np.concatenate([np.linspace(0, 1, 21),
                                np.linspace(1, wall, 552)[1:]])
levels, weights = [], []
for l in range(91):
    found = unit * radial_levels(thermal_edges, v2_ex, l=l, lowest=False)
    levels.append(found)
    weights.append(np.full(found.size, 1.0 if l == 0 else 2.0))
levels, weights = np.concatenate(levels), np.concatenate(weights)
assert np.count_nonzero(levels < 0) == 1
ground = levels.min()
for temperature in (4.2, 300.0):
    thermal = const.k * temperature / meV
    total = np.sum(weights * np.exp(-(levels - ground) / thermal))
    print(f"T={temperature:.1f} K: kT {thermal:.3f} meV, bound fraction "
          f"{1/total:.4f} (wall {outer_radius:.0f} nm)")

rydberg = const.value('Rydberg constant times hc in eV') * 1e3
print(f"relative permittivity: {permittivity:.1f}")
print(f"shallow donor binding: {rydberg*mass_ratio/permittivity**2:.2f} meV")
line_density = 2 / (np.pi * decay)
coulomb = const.e**2 / (4 * np.pi * const.epsilon_0 * permittivity) / meV * 1e9
print(f"line density filling subband to shell edge: {line_density*1e7:.3e} 1/cm")
print(f"Coulomb scale at that density: {coulomb*line_density:.2f} meV")
print("OK")
```

It prints:

```
Shallow-well law; energies in units of hbar^2/(2 m a^2)
v2=0.3000: diagonalized 3.3896e-06, matched 3.3886e-06, law 3.3671e-06
v2=0.5000: diagonalized 7.0621e-04, matched 7.0607e-04, law 6.9741e-04
v2=0.8617: diagonalized 2.1032e-02, matched 2.1029e-02, law 2.0036e-02
v2=0.2: ln(matched/law) 0.004219, v2/48 0.004167
v2=0.3: ln(matched/law) 0.006382, v2/48 0.006250
v2=0.4: ln(matched/law) 0.008809, v2/48 0.008333
Example inputs (rough, GaAs core in dilute AlGaAs shell)
mass, core and shell: 0.067 electron masses
well depth V0: 40.0 meV
core radius a: 3.50 nm
Example results
hbar^2/(2m): 568.65 meV nm^2
hbar^2/(2 m a^2): 46.421 meV
v2: 0.8617
exponent 4/v2: 4.6421
prefactor of exponential: 96.506 meV
binding energy, shallow law: 0.9301 meV
binding energy, matched: 0.9762 meV
ln(matched/law): 0.0484
v2/48: 0.0180; y^2/v2: 0.0244
decay length: 24.14 nm
core probability, quadrature: 0.1166
core probability, 4 E_b/(v2 V0): 0.1133
Neglected effects
shell mass 0.071 electron masses: E_b 1.1717 meV
gap for nonparabolicity: 1500 meV; core mass factor 1.0260
nonparabolic core: E_b 0.9896 meV
radius 3.22 nm: E_b 0.4878 meV
radius 3.78 nm: E_b 1.6646 meV
depth 36.0 meV: E_b 0.5756 meV
depth 44.0 meV: E_b 1.5106 meV
critical outer-wall radius: 27.50 nm
outer wall at 50 nm: E_b 0.8737 meV
outer wall at 100 nm: E_b 0.9748 meV
field E_b/(e decay length): 4.04e-04 MV/cm
gate field 0.10 MV/cm: drop over decay length 241.4 meV
T=4.2 K: kT 0.362 meV, bound fraction 0.9787 (wall 100 nm)
T=300.0 K: kT 25.852 meV, bound fraction 0.0099 (wall 100 nm)
relative permittivity: 13.0
shallow donor binding: 5.39 meV
line density filling subband to shell edge: 2.638e+05 1/cm
Coulomb scale at that density: 2.92 meV
OK
```
